# Radiative relaxation time of a thin wafer under constant heating: test program

```python
# Result under test: a thin wafer radiating from both faces, under constant
# heating, relaxes with tau = C d / (8 e sigma T^3).
# C: heat capacity per volume, d: thickness, e: mean emissivity of the faces,
# sigma: Stefan-Boltzmann constant, T: steady temperature.
# Atomic-unit form: tau = 15 c^2 C d / (2 pi^2 e theta^3), theta = k_B T,
# with C in k_B per cubic bohr. Internal units are SI unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal

kB, eV, sigma = sc.k, sc.e, sc.Stefan_Boltzmann
hartree = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
time_au = sc.physical_constants["atomic unit of time"][0]
nodes, weights = np.polynomial.legendre.leggauss(160)

# Rough typical inputs for a back-coated GaN wafer heated in vacuum
T0, thickness, emissivity = 1000.0, 400e-6, 0.5
cell_a, cell_c, atoms_per_cell = 3.2, 5.2, 4       # angstrom, angstrom, count
debye_eV, optical_phonon_eV = 0.060, 0.092
conductivity, radius = 50.0, 0.025
heater_emissivity, band_emissivity = 0.8, 0.8


def planck_flux(T, top_eV=4.0):
    """Blackbody flux from one face, photon energies from 0 to top_eV."""
    half = 0.5 * top_eV * eV
    energy = half * (nodes + 1)
    spectrum = energy**3 / np.expm1(energy / (kB * T))
    return 2 * np.pi / (sc.h**3 * sc.c**2) * half * np.sum(weights * spectrum)


def debye_ratio(T):
    """Debye heat capacity divided by its classical limit."""
    x = debye_eV * eV / (kB * T)
    y = 0.5 * x * (nodes + 1)
    return 3 / x**3 * 0.5 * x * np.sum(weights * y**4 / (4 * np.sinh(y / 2)**2))


def debye_energy(T):
    """Mean thermal energy per vibrational mode."""
    top = debye_eV * eV
    energy = 0.5 * top * (nodes + 1)
    return 1.5 / top**2 * np.sum(weights * energy**3 / np.expm1(energy / (kB * T)))


slope = (debye_energy(T0 + 1) - debye_energy(T0 - 1)) / (2 * kB)
assert abs(slope / debye_ratio(T0) - 1) < 1e-5

cell_volume = np.sqrt(3) / 2 * cell_a**2 * cell_c
classical_C = 3 * atoms_per_cell / cell_volume        # k_B per cubic angstrom
C_kB = classical_C * debye_ratio(T0)
C = C_kB * kB / sc.angstrom**3
areal = C * thickness
theta = kB * T0 / hartree
C_au = C_kB * (bohr / sc.angstrom)**3
light_speed_au = 1 / sc.alpha
tau_au = (15 * light_speed_au**2 * C_au * (thickness / bohr)
          / (2 * np.pi**2 * emissivity * theta**3))
tau = tau_au * time_au

# Planck quadrature against the closed atomic-unit flux
flux_au = np.pi**2 * theta**4 / (60 * light_speed_au**2)
flux_closed = flux_au * hartree / (bohr**2 * time_au)
assert abs(planck_flux(T0) / flux_closed - 1) < 1e-7


def decay_time(emitted, absorbed, heat, span=5.0):
    """Relaxation time seen in the nonlinear balance after a 0.01 K step."""
    start = 0.01

    def rate(t, u):
        T = T0 + u[0]
        return [(absorbed(T) - emitted(T)) / heat(T)]
    run = solve_ivp(rate, (0, span), [start], method="DOP853",
                    rtol=1e-10, atol=1e-13)
    assert run.success
    return -span / np.log(run.y[0, -1] / start)


def heat_varying(T):
    return classical_C * debye_ratio(T) * kB / sc.angstrom**3 * thickness


def emit_grey(T):
    return 2 * emissivity * planck_flux(T)


steady_power = emit_grey(T0)
tau_numeric = decay_time(emit_grey, lambda T: steady_power, heat_varying)
assert abs(tau_numeric / tau - 1) < 1e-4

# Temperature-dependent emissivity (power n) and absorptance (power m)
for n, m in [(0.8, 0.0), (0.8, -0.5), (0.8, 0.8)]:
    seen = decay_time(lambda T: emit_grey(T) * (T / T0)**n,
                      lambda T: steady_power * (T / T0)**m, heat_varying)
    assert abs(seen / (tau * 4 / (4 + n - m)) - 1) < 1e-4


def slab_time(h1, h2, k, cells=200):
    """Slowest relaxation time of the heat equation across the wafer."""
    dx = thickness / cells
    link = k / dx
    diagonal = np.full(cells, 2 * link)
    diagonal[0] = link + 1 / (1 / h1 + dx / (2 * k))
    diagonal[-1] = link + 1 / (1 / h2 + dx / (2 * k))
    value = eigh_tridiagonal(diagonal, np.full(cells - 1, -link),
                             eigvals_only=True, select="i", select_range=(0, 0))
    return C * dx / value[0]


# Conduction correction, at low conductivity so that it is clearly visible
h_face = 4 * emissivity * sigma * T0**3
k_low = h_face * thickness / 0.05
for h1, h2 in [(h_face, h_face), (h_face, 0.5 * h_face)]:
    predicted = thickness * (h1**2 - h1 * h2 + h2**2) / (3 * k_low * (h1 + h2))
    found = slab_time(h1, h2, k_low) * (h1 + h2) / areal - 1
    assert abs(found / predicted - 1) < 0.03
conduction_shift = h_face * thickness / (6 * conductivity)


# Finite deviations: time to fall by a factor exp(1)
def fall_time(start):
    end = start / np.e
    return quad(lambda u: areal / (emit_grey(T0 + u) - steady_power),
                end, start)[0]


fall_hot, fall_cold = fall_time(50.0), fall_time(-50.0)
for start, found in [(50.0, fall_hot), (-50.0, fall_cold)]:
    estimate = 1 - 1.5 * start / T0 * (1 - 1 / np.e)
    assert abs(found / tau - estimate) < 0.002   # next order is about 0.0014

# All incoming radiation cut at once: cooling law after one tau
# (a real heater stays hot for a while after its power is cut)
cooling = solve_ivp(lambda t, T: [-emit_grey(T[0]) / areal], (0, tau), [T0],
                    rtol=1e-9, atol=1e-8)
T_off = cooling.y[0, -1]
assert abs(T_off / (T0 * 1.75**(-1 / 3)) - 1) < 1e-6

# Bare wafer with almost no free carriers: model emission only below
# twice the optical-phonon energy. Doping can make the wafer nearly opaque
# and grey, and tau much shorter.
edge_eV = 2 * optical_phonon_eV
x_edge = edge_eV * eV / (kB * T0)
band_integral = quad(lambda y: y**3 / np.expm1(y) if y > 0 else 0.0, 0, x_edge)[0]
flux_power = 4 - x_edge**4 / (np.expm1(x_edge) * band_integral)
bare_emissivity = band_emissivity * band_integral * 15 / np.pi**4
tau_bare_naive = areal / (8 * bare_emissivity * sigma * T0**3)
tau_bare = tau_bare_naive * 4 / flux_power


def emit_bare(T):
    return 2 * band_emissivity * planck_flux(T, edge_eV)


bare_power = emit_bare(T0)
seen = decay_time(emit_bare, lambda T: bare_power, heat_varying)
assert abs(seen / tau_bare - 1) < 1e-4

# Heater close to the back face: explicit sum over reflections
exchange = 1 / (1 / emissivity + 1 / heater_emissivity - 1)
bounce = (1 - emissivity) * (1 - heater_emissivity)
reflection_sum = sum(emissivity * heater_emissivity * bounce**j for j in range(60))
assert abs(reflection_sum / exchange - 1) < 1e-12
tau_return = areal / (4 * (emissivity + exchange) * sigma * T0**3)

# Fixed-power heater with the same heat capacity per area as the wafer
T_heater = T0 * (1 + emissivity / exchange)**0.25
wafer_loss = 4 * (emissivity + exchange) * sigma * T0**3 / areal
heater_loss = 4 * exchange * sigma * T_heater**3 / areal
feedback = 4 * exchange * sigma * T0**3 / areal
slow_rate = 0.5 * (wafer_loss + heater_loss
                   - np.sqrt((wafer_loss - heater_loss)**2
                             + 4 * heater_loss * feedback))
tau_coupled = 1 / slow_rate
heater_power = emissivity * sigma * T0**4


def coupled_rate(t, u):
    wafer, heater = T0 + u[0], T_heater + u[1]
    passed = exchange * sigma * (heater**4 - wafer**4)
    return [(passed - emissivity * sigma * wafer**4) / areal,
            (heater_power - passed) / areal]


pair = solve_ivp(coupled_rate, (0, 100), [0.1, 0.0], t_eval=[80, 100],
                 method="DOP853", rtol=1e-10, atol=1e-13)
late_time = 20 / np.log(pair.y[0, 0] / pair.y[0, 1])
assert abs(late_time / tau_coupled - 1) < 5e-4

# Residual nitrogen: impact rate from the Maxwell distribution;
# each full exchange, vibration left out, carries 3 k_B per kelvin
# (2 translation, 1 rotation)
pressure_torr, gas_T = 1e-5, 300.0
pressure = pressure_torr * sc.torr
mass = 28 * sc.atomic_mass
speed = np.sqrt(kB * gas_T / mass)
mean_inward = speed * quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi),
                           0, 12)[0]
impacts = pressure / (kB * gas_T) * mean_inward
assert abs(impacts * np.sqrt(2 * np.pi * mass * kB * gas_T) / pressure - 1) < 1e-7
carried = quad(lambda y: y * y * np.exp(-y), 0, 60)[0]
carried /= quad(lambda y: y * np.exp(-y), 0, 60)[0]
assert abs(carried - 2) < 1e-7
gas_fraction = (carried + 1) * kB * impacts / h_face

# Hydrogen in a deposition reactor, conducting across a gap at each face
hydrogen_k, gap = 0.4, 0.010
hydrogen_fraction = hydrogen_k / gap / h_face
expansion, bulk_modulus = 1.5e-5, 200e9
expansion_fraction = expansion**2 * bulk_modulus * T0 / C


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Wafer temperature", T0, "K")
show("Wafer thickness", thickness * 1e6, "um")
show("Mean face emissivity", emissivity)
show("GaN cell edge a", cell_a, "angstrom")
show("GaN cell edge c", cell_c, "angstrom")
show("Cell volume", cell_volume, "angstrom^3")
show("Debye energy", debye_eV, "eV")
show("Thermal energy k_B T", kB * T0 / eV, "eV")
show("Classical heat capacity", classical_C, "k_B/angstrom^3")
show("Debye / classical heat capacity", debye_ratio(T0))
show("Heat capacity used", C_kB, "k_B/angstrom^3")
show("Heat capacity per area", areal * 1e-4, "J/(cm2 K)")
show("Stefan-Boltzmann constant", sigma * 1e-4, "W/(cm2 K4)")
show("Steady power, both faces", steady_power * 1e-4, "W/cm2")
show("Loss slope, both faces", 2 * h_face * 1e-4, "W/(cm2 K)")
show("tau, formula", tau, "s", 5)
show("tau, formula", tau_au, "atomic units of time", 5)
show("tau, nonlinear balance", tau_numeric, "s", 5)
show("Fall time from +50 K", fall_hot, "s")
show("Fall time from -50 K", fall_cold, "s")
show("No incoming radiation: initial cooling", T0 / (4 * tau), "K/s")
show("No incoming radiation: temperature after tau", T_off, "K")
show("Thermal conductivity", conductivity / 100, "W/(cm K)")
show("Conduction: fractional rise of tau", conduction_shift, "", 3)
show("Wafer radius", radius * 1e3, "mm")
show("Edge area / area of both faces", thickness / radius, "", 3)
show("Volume expansion coefficient", expansion, "1/K")
show("Bulk modulus", bulk_modulus * 1e-9, "GPa")
show("Expansion: fractional rise of C", expansion_fraction, "", 2)
show("Residual nitrogen pressure", pressure_torr, "Torr")
show("Residual gas temperature", gas_T, "K")
show("Residual gas / radiation loss slope", gas_fraction, "", 2)
show("Hydrogen conductivity", hydrogen_k / 100, "W/(cm K)")
show("Hydrogen gap at each face", gap * 1e3, "mm")
show("Hydrogen / radiation loss slope", hydrogen_fraction, "", 3)
show("tau with hydrogen", tau / (1 + hydrogen_fraction), "s", 3)
show("Heater emissivity", heater_emissivity)
show("Wafer-heater exchange factor", exchange)
show("tau, heater at fixed temperature", tau_return, "s")
show("Steady heater temperature", T_heater, "K")
show("Slow time, heater at fixed power", tau_coupled, "s")
show("Optical-phonon energy", optical_phonon_eV, "eV")
show("Bare wafer: emission edge", edge_eV, "eV")
show("Bare wafer: edge / k_B T", x_edge)
show("Bare wafer: in-band emissivity", band_emissivity)
show("Bare wafer: total emissivity", bare_emissivity)
show("Bare wafer: dlnM/dlnT", flux_power)
show("Bare wafer: tau with factor 8", tau_bare_naive, "s")
show("Bare wafer: tau without free carriers", tau_bare, "s")
print("all good")
```

It prints:

```
Wafer temperature: 1000 K
Wafer thickness: 400 um
Mean face emissivity: 0.5
GaN cell edge a: 3.2 angstrom
GaN cell edge c: 5.2 angstrom
Cell volume: 46.11 angstrom^3
Debye energy: 0.06 eV
Thermal energy k_B T: 0.08617 eV
Classical heat capacity: 0.2602 k_B/angstrom^3
Debye / classical heat capacity: 0.9762
Heat capacity used: 0.254 k_B/angstrom^3
Heat capacity per area: 0.1403 J/(cm2 K)
Stefan-Boltzmann constant: 5.67e-12 W/(cm2 K4)
Steady power, both faces: 5.67 W/cm2
Loss slope, both faces: 0.02268 W/(cm2 K)
tau, formula: 6.1851 s
tau, formula: 2.557e+17 atomic units of time
tau, nonlinear balance: 6.185 s
Fall time from +50 K: 5.9 s
Fall time from -50 K: 6.487 s
No incoming radiation: initial cooling: 40.42 K/s
No incoming radiation: temperature after tau: 829.8 K
Thermal conductivity: 0.5 W/(cm K)
Conduction: fractional rise of tau: 0.000151
Wafer radius: 25 mm
Edge area / area of both faces: 0.016
Volume expansion coefficient: 1.5e-05 1/K
Bulk modulus: 200 GPa
Expansion: fractional rise of C: 0.013
Residual nitrogen pressure: 1e-05 Torr
Residual gas temperature: 300 K
Residual gas / radiation loss slope: 1.4e-05
Hydrogen conductivity: 0.004 W/(cm K)
Hydrogen gap at each face: 10 mm
Hydrogen / radiation loss slope: 0.353
tau with hydrogen: 4.57 s
Heater emissivity: 0.8
Wafer-heater exchange factor: 0.4444
tau, heater at fixed temperature: 6.549 s
Steady heater temperature: 1207 K
Slow time, heater at fixed power: 23.06 s
Optical-phonon energy: 0.092 eV
Bare wafer: emission edge: 0.184 eV
Bare wafer: edge / k_B T: 2.135
Bare wafer: in-band emissivity: 0.8
Bare wafer: total emissivity: 0.1662
Bare wafer: dlnM/dlnT: 1.935
Bare wafer: tau with factor 8: 18.6 s
Bare wafer: tau without free carriers: 38.46 s
all good
```
